# Removing the Oxide Capacitance from a Measured MOS Admittance

## I. From the measured admittance to the silicon-side conductance

### What the raw data get wrong

A trap density read directly from the loss peak of an MOS capacitor can be badly wrong, even when the instrument is perfect. In the model capacitor treated in Part II, the true density of interface traps is $2.00\times10^{-5}$ per square angstrom. The peak of the uncorrected curve, interpreted as if it belonged to the traps alone, gives $9.16\times10^{-6}$, less than half. The peak also lies at a frequency about 29 % too high.

The cause is the oxide. The instrument applies its voltage across the oxide and the silicon together, while the traps respond only to the part that reaches the silicon surface. That part varies with frequency, because the traps themselves change how the voltage divides. The correction is

$$
\frac{G_p}{\omega}=\frac{\omega G_m C_{ox}^2}{G_m^2+\omega^2(C_{ox}-C_m)^2}. \tag{1}
$$

Here $G_m$ and $C_m$ are the measured parallel conductance and capacitance, $C_{ox}$ is the oxide capacitance, $\omega$ is the angular frequency, and $G_p$ is the parallel conductance of everything on the silicon side of the oxide.

### Conventions and assumptions

All conductances and capacitances are per unit area. Small signals vary as $e^{i\omega t}$, so a capacitance $C$ has admittance $i\omega C$. The measured admittance and the silicon-side admittance are written as parallel pairs,

$$
Y_m=G_m+i\omega C_m,\qquad Y_p=G_p+i\omega C_p. \tag{2}
$$

The algebra uses atomic units, $\hbar=e=4\pi\varepsilon_0=1$. An oxide of thickness $d$ and relative permittivity $\kappa$ then has $C_{ox}=\kappa/(4\pi d)$. Numbers are given in eV and angstrom: frequency as $\hbar\omega$ in eV, and capacitance and $G/\omega$ in $e^2/(\text{eV Å}^2)$. Equation (1) has the same form in SI units, since no factor in it depends on the unit system.

Four assumptions enter the derivation:

1. The signal is small enough for the response to be linear.
2. The oxide is a lossless capacitor with a known, frequency-independent $C_{ox}$, and carries no leakage current.
3. Series resistance is negligible or has already been removed.
4. The surface potential is uniform over the gate area.

No model of the traps is needed for (1). A model enters when $G_p$ is translated into a trap density.

### Why the two layers are in series

Let $V$ be the complex amplitude of the voltage between gate and substrate, and $\psi$ the amplitude of the part that falls across the silicon. The oxide then carries $V-\psi$. Since no charge crosses the oxide, the current density $J$ supplied to the gate equals the displacement current in the oxide:

$$
J=i\omega C_{ox}(V-\psi). \tag{3}
$$

The charge on the gate is balanced by charge in the silicon and in the interface traps. The same current $J$ therefore charges those two together. Their combined response to $\psi$ defines $Y_p$, and the response to the full voltage defines $Y_m$:

$$
J=Y_p\psi,\qquad J=Y_mV. \tag{4}
$$

Depletion charge and trap charge share the voltage $\psi$, so they are in parallel with each other. The oxide is in series with the pair. Dividing $V=(V-\psi)+\psi$ by $J$ gives

$$
\frac1{Y_m}=\frac1{i\omega C_{ox}}+\frac1{Y_p}. \tag{5}
$$

It is the impedances that add. Subtracting $i\omega C_{ox}$ from $Y_m$ would describe a capacitor connected beside the device, and would leave $G_m$ unchanged.

### The algebra

Equation (3) with $J=Y_mV$ gives the surface potential:

$$
\psi=V-\frac{Y_mV}{i\omega C_{ox}}
=V\,\frac{i\omega C_{ox}-Y_m}{i\omega C_{ox}}. \tag{6}
$$

Dividing $J=Y_mV$ by this $\psi$ eliminates the voltage:

$$
Y_p=\frac{i\omega C_{ox}Y_m}{i\omega C_{ox}-Y_m}. \tag{7}
$$

To separate real and imaginary parts, write $\Delta=C_{ox}-C_m$. The denominator is

$$
i\omega C_{ox}-G_m-i\omega C_m=-G_m+i\omega\Delta,
$$

and its complex conjugate is $-G_m-i\omega\Delta$. Their product is real:

$$
D=(-G_m+i\omega\Delta)(-G_m-i\omega\Delta)=G_m^2+\omega^2\Delta^2. \tag{8}
$$

The numerator of (7) is

$$
i\omega C_{ox}(G_m+i\omega C_m)=-\omega^2C_{ox}C_m+i\omega C_{ox}G_m.
$$

Multiplied by the conjugate $-G_m-i\omega\Delta$, it produces four terms:

$$
\begin{aligned}
(-\omega^2C_{ox}C_m)(-G_m)&=+\omega^2C_{ox}C_mG_m,\\
(-\omega^2C_{ox}C_m)(-i\omega\Delta)&=+i\omega^3C_{ox}C_m\Delta,\\
(i\omega C_{ox}G_m)(-G_m)&=-i\omega C_{ox}G_m^2,\\
(i\omega C_{ox}G_m)(-i\omega\Delta)&=+\omega^2C_{ox}G_m\Delta .
\end{aligned}
$$

The last sign is positive because $i\cdot(-i)=1$. The first and fourth terms are real, and their sum contains $C_m+\Delta=C_{ox}$:

$$
\omega^2C_{ox}G_m(C_m+\Delta)=\omega^2C_{ox}^2G_m.
$$

Hence

$$
G_p=\frac{\omega^2C_{ox}^2G_m}{G_m^2+\omega^2(C_{ox}-C_m)^2}. \tag{9}
$$

Dividing by $\omega$ gives (1). The second and third terms form the imaginary part $\omega C_p$. After division by $\omega$,

$$
C_p=\frac{C_{ox}\left[\omega^2C_m(C_{ox}-C_m)-G_m^2\right]}{G_m^2+\omega^2(C_{ox}-C_m)^2}. \tag{10}
$$

### The same result from energy

The factor multiplying $G_m$ has a direct meaning. The mean power absorbed per area is $\tfrac12\mathrm{Re}(JV^*)=\tfrac12G_m|V|^2$ as seen from the terminals, and $\tfrac12G_p|\psi|^2$ as seen from the silicon. A lossless oxide absorbs no mean power, so the two are equal:

$$
G_p=G_m\left|\frac V\psi\right|^2. \tag{11}
$$

From (6), $|\psi/V|^2=D/(\omega^2C_{ox}^2)$, and (11) becomes (9). The correction thus refers the same dissipated power to the smaller voltage that drives it. It also follows that $G_p$ and $G_m$ have the same sign. A negative $G_p$ can come only from a negative $G_m$, which in a passive device points to an offset or phase error in the data, or to the removal of too large a series resistance.

### A form suited to computation

With $g_m=G_m/\omega$ and $g_p=G_p/\omega$, dividing numerator and denominator by $\omega^2$ gives

$$
g_p=\frac{g_mC_{ox}^2}{g_m^2+\Delta^2},\qquad
C_p=\frac{C_{ox}(C_m\Delta-g_m^2)}{g_m^2+\Delta^2}. \tag{12}
$$

All quantities are now capacitances per area, and frequency no longer appears explicitly. If the instrument reports a parallel capacitance and a loss factor $G_m/(\omega C_m)$, then $g_m$ is their product. Multiplying every capacitance by the gate area multiplies both results by the area, so (12) may be used with total values, provided that $C_{ox}$ is also a total value.

Complex capacitances shorten the later arguments. Define $\tilde C=Y/(i\omega)$. Since $1/i=-i$,

$$
\tilde C_m=C_m-ig_m,\qquad \tilde C_p=C_p-ig_p,\qquad
\frac1{\tilde C_m}=\frac1{C_{ox}}+\frac1{\tilde C_p}. \tag{13}
$$

### Limits and a consistency check

For a very thin oxide, $C_{ox}\to\infty$ at fixed measured values, $\Delta/C_{ox}\to1$ and $g_p\to g_m$. The whole voltage then reaches the silicon. For a lossless sample, $g_m=0$ and $C_p=C_{ox}C_m/(C_{ox}-C_m)$, the usual rule for two capacitors in series. For weak loss, $g_m^2\ll\Delta^2$, and

$$
g_p\simeq\frac{g_m}{(1-C_m/C_{ox})^2}. \tag{14}
$$

This approximation overestimates $g_p$ by the fraction $g_m^2/\Delta^2$. There is little reason to use it in code, but it shows how strongly the result depends on the distance between $C_m$ and $C_{ox}$.

That distance has a definite sign. Solving (13) for the measured quantity gives

$$
\tilde C_m=\frac{C_{ox}\tilde C_p}{C_{ox}+\tilde C_p}
=C_{ox}-\frac{C_{ox}^2}{C_{ox}+\tilde C_p}. \tag{15}
$$

Taking the real part,

$$
C_{ox}-C_m=\frac{C_{ox}^2(C_{ox}+C_p)}{(C_{ox}+C_p)^2+g_p^2}, \tag{16}
$$

which is positive whenever $C_p\ge0$. A data point with $C_m\ge C_{ox}$ therefore contradicts the assumed circuit with a nonnegative $C_p$. It should be flagged, because (12) still returns a finite number there unless $g_m$ and $\Delta$ both vanish.

### How errors propagate

Suppose first that the measured values are correct but $C_{ox}$ is slightly wrong. Differentiating (13) at fixed $\tilde C_m$ gives

$$
0=-\frac{dC_{ox}}{C_{ox}^2}-\frac{d\tilde C_p}{\tilde C_p^2},
\qquad d\tilde C_p=-\frac{\tilde C_p^2}{C_{ox}^2}\,dC_{ox}.
$$

The imaginary part of $\tilde C_p^2=C_p^2-g_p^2-2iC_pg_p$ is $-2C_pg_p$, and that of $d\tilde C_p$ is $-dg_p$. Thus $-dg_p=2C_pg_p\,dC_{ox}/C_{ox}^2$, or

$$
\frac{d\ln g_p}{d\ln C_{ox}}=-\frac{2C_p}{C_{ox}}. \tag{17}
$$

For $C_p>0$, an oxide capacitance that is slightly too small makes the conductance too large. The sensitivity is low where $C_p\ll C_{ox}$, and grows as the silicon-side capacitance rises towards accumulation.

This matters when $C_{ox}$ is taken from the capacitance measured in accumulation. If the silicon side has a finite capacitance $C_a$ there and negligible loss, the measured value is $C_{ox}/(1+C_{ox}/C_a)$, which is below $C_{ox}$. To keep the shortfall under 2 % requires $C_a>49\,C_{ox}$, a condition that is harder to meet as the oxide becomes thinner. For the 50 Å oxide of Part II it asks for about 35 µF/cm². A quantized electron accumulation layer in silicon, estimated self-consistently with a hard wall at the interface, supplies only about 9 to 15 times $C_{ox}$ at oxide fields of 2 to 9 MV/cm, so the shortfall is nearer 6 to 10 % unless it is corrected for.

Now suppose that $C_{ox}$ is correct and the measured values carry a small error. Differentiating (13) at fixed $C_{ox}$,

$$
d\tilde C_p=\left(\frac{\tilde C_p}{\tilde C_m}\right)^2d\tilde C_m,
\qquad
\left|\frac{\tilde C_p}{\tilde C_m}\right|^2=\left|\frac V\psi\right|^2
=\frac{C_{ox}^2}{g_m^2+\Delta^2}. \tag{18}
$$

The middle equality holds because both layers carry the same $J$. The absolute error is magnified by the same factor that multiplies $g_m$. Since the squared ratio is complex in general, an error in $C_m$ alone also produces an error in $g_p$. When $C_m$ approaches $C_{ox}$ and the loss is small, the factor becomes large and the silicon-side signal cannot be recovered reliably.

## II. Interpreting the result and applying it

### Symbols and results carried over

The measured pair is $Y_m=G_m+i\omega C_m$, the silicon-side pair is $Y_p=G_p+i\omega C_p$, and $g_m=G_m/\omega$, $g_p=G_p/\omega$. All are per unit area, with time factor $e^{i\omega t}$ and $e=\hbar=1$ in the algebra. The gate voltage amplitude is $V$, and the part across the silicon is $\psi$. With $\Delta=C_{ox}-C_m$, removal of the series oxide gives

$$
g_p=\frac{g_mC_{ox}^2}{g_m^2+\Delta^2},\qquad
C_p=\frac{C_{ox}(C_m\Delta-g_m^2)}{g_m^2+\Delta^2}.
$$

The complex capacitances $\tilde C_m=C_m-ig_m$ and $\tilde C_p=C_p-ig_p$ obey $\tilde C_m=C_{ox}-C_{ox}^2/(C_{ox}+\tilde C_p)$. The relative sensitivity of $g_p$ to the assumed $C_{ox}$ is $-2C_p/C_{ox}$.

### What one trap level contributes

Consider an n-type semiconductor in depletion, with $N_t$ traps per area at one energy and a fraction $f$ of them occupied. The traps exchange electrons with the conduction band only, and minority carriers are neglected. The electron density at the surface is $n=n_0e^{\psi/kT}$, where $\psi$ now denotes the instantaneous change in surface potential. With capture coefficient $c$ and emission rate $e_n$,

$$
\frac{df}{dt}=cn(1-f)-e_nf. \tag{19}
$$

The emission rate does not change with $\psi$, because the trap level and the band edge at the surface move together. In equilibrium, $cn_0(1-f_0)=e_nf_0$. Adding $cn_0f_0$ to both sides gives $cn_0=f_0(cn_0+e_n)$. With the response time defined by

$$
\frac1\tau=cn_0+e_n, \tag{20}
$$

this reads $cn_0=f_0/\tau$.

Now set $f=f_0+\delta f$ and $n\simeq n_0(1+\psi/kT)$, which requires $|\psi|\ll kT$. The equilibrium terms cancel, and the product $\psi\,\delta f$ is of second order and is dropped:

$$
\frac{d\,\delta f}{dt}=cn_0(1-f_0)\frac{\psi}{kT}-(cn_0+e_n)\delta f
=\frac1\tau\left[\frac{f_0(1-f_0)}{kT}\psi-\delta f\right]. \tag{21}
$$

For a signal $e^{i\omega t}$ the derivative becomes $i\omega\,\delta f$, so

$$
\delta f=\frac{f_0(1-f_0)}{kT}\,\frac{\psi}{1+i\omega\tau}. \tag{22}
$$

A positive $\psi$ narrows the depletion layer and removes positive donor charge, changing the silicon charge by $-C_D\psi$, where $C_D$ is the depletion capacitance. It also fills traps with electrons, changing their charge by $-N_t\delta f$. The gate charge must rise by $C_D\psi+N_t\delta f$. Its time derivative is $J=Y_p\psi$, hence

$$
Y_p=i\omega\left[C_D+\frac{C_{it}}{1+i\omega\tau}\right],\qquad
C_{it}=\frac{N_tf_0(1-f_0)}{kT}. \tag{23}
$$

Using $1/(1+i\omega\tau)=(1-i\omega\tau)/(1+\omega^2\tau^2)$, the two components are

$$
g_p=C_{it}\frac{\omega\tau}{1+\omega^2\tau^2},\qquad
C_p=C_D+\frac{C_{it}}{1+\omega^2\tau^2}. \tag{24}
$$

The depletion capacitance is absent from $g_p$. This is the practical reason for working with the conductance: within this model it isolates the traps, whereas $C_p$ contains them on top of $C_D$.

The energy lost per cycle at fixed amplitude of $\psi$ is the mean power $\tfrac12G_p|\psi|^2$ times the period $2\pi/\omega$, or $\pi g_p|\psi|^2$. It is small at both ends of the frequency range. Slow signals let the occupancy follow in phase with $\psi$, and fast signals leave it almost unchanged. To locate the maximum, set $x=\omega\tau$ and write $x/(1+x^2)=1/(x+1/x)$. Since $x+1/x=2+(\sqrt x-1/\sqrt x)^2$, the maximum is at $x=1$ and equals one half. Therefore

$$
(g_p)_{max}=\frac{C_{it}}2,\qquad
N_t=\frac{2kT}{f_0(1-f_0)}(g_p)_{max}. \tag{25}
$$

The occupancy $f_0$ must be known from the bias and the trap energy. The peak alone fixes the product $N_tf_0(1-f_0)$.

### A continuous distribution of levels

Equation (25) should not be applied to a continuum. Let the density of traps per area and energy, $D_{it}$, and the coefficient $c$ be constant over the energies that respond. Each level has $\tau=f_0\tau_n$ with $\tau_n=1/(cn_0)$. Because $df_0/dE=-f_0(1-f_0)/kT$, integration over energy becomes integration over occupancy:

$$
g_p=D_{it}\int_0^1\frac{\omega\tau_nf}{1+(\omega\tau_nf)^2}\,df
=\frac{D_{it}}{2\omega\tau_n}\ln(1+\omega^2\tau_n^2). \tag{26}
$$

With $y=\omega\tau_n$, the derivative of $\ln(1+y^2)$ is $2y/(1+y^2)\le1$, so the logarithm is less than $y$ for $y>0$. The peak is therefore below $D_{it}/2$, and the factor 2 of (25) would underestimate $D_{it}$. Removing the oxide is the same in both cases; only the interpretation of $g_p$ changes.

### Why the uncorrected peak is low and displaced

For one level, let $A=C_{ox}+C_D$ and $B=A+C_{it}$. Then

$$
C_{ox}+\tilde C_p=A+\frac{C_{it}}{1+ix}=\frac{B+iAx}{1+ix}.
$$

Inserting this in the relation for $\tilde C_m$,

$$
\tilde C_m=C_{ox}-C_{ox}^2\frac{1+ix}{B+iAx}
=C_{ox}-C_{ox}^2\frac{(1+ix)(B-iAx)}{B^2+A^2x^2}.
$$

The imaginary part of the last numerator is $xB-xA=xC_{it}$. Since $\tilde C_m=C_m-ig_m$,

$$
g_m=\frac{C_{ox}^2C_{it}\,x}{B^2+A^2x^2}
=\frac{C_{ox}^2C_{it}}{B^2/x+A^2x}. \tag{27}
$$

The denominator equals $2AB+(B/\sqrt x-A\sqrt x)^2$ and is smallest at $x=B/A$. The raw peak thus has

$$
\omega\tau=1+\frac{C_{it}}{C_{ox}+C_D},\qquad
(g_m)_{max}=\frac{C_{it}}2\,\frac{C_{ox}}A\,\frac{C_{ox}}B. \tag{28}
$$

The two factors that lower the peak are the fractions of the gate voltage reaching the silicon at high frequency, $C_{ox}/A$, and at low frequency, $C_{ox}/B$. The shift comes from feedback. At fixed gate voltage $v$, charge balance gives $\psi=(C_{ox}v-N_t\delta f)/A$, so captured electrons lower the potential that attracts them. Substitution in (21) changes the decay term from $-\delta f/\tau$ to $-(1+C_{it}/A)\delta f/\tau$. The traps relax faster than they would at fixed $\psi$, by the factor in (28).

The raw curve is adequate when $C_D$ and $C_{it}$ are both small compared with $C_{ox}$. In the opposite case of very many traps, $B\simeq C_{it}$ and the raw height tends to $C_{ox}^2/(2A)$, which no longer depends on the trap density.

### Worked example

The parameters are round model values. The oxide is 50 Å thick with relative permittivity 4, and the depletion layer is 500 Å wide with relative permittivity 12. One trap level has $N_t=2\times10^{-5}$ Å$^{-2}$ and $f_0=0.30$, with $kT=0.025$ eV and $\hbar/\tau=10^{-10}$ eV. In units of $10^{-4}\,e^2/(\text{eV Å}^2)$, used for all capacitances below,

$$
C_{ox}=4.4211,\qquad C_D=1.3263,\qquad C_{it}=1.6800.
$$

The measurement was simulated by integrating the nonlinear equation (19) in time under a small sinusoidal gate voltage. The in-phase and quadrature parts of the gate charge gave $C_m$ and $g_m$. This route uses neither the series formula nor the linearized trap response (22); the depletion capacitance is held constant. The results are:

| $\omega\tau$ | $C_m$ | $g_m$ | recovered $g_p$ | $g_p$ from (24) |
|---|---|---|---|---|
| 0.3 | 1.7501 | 0.16944 | 0.46238 | 0.46239 |
| 1.0 | 1.5014 | 0.37230 | 0.83999 | 0.84000 |
| 3.0 | 1.1406 | 0.27950 | 0.50400 | 0.50400 |

At $\omega\tau=1$, $\Delta=4.4211-1.5014=2.9197$, and the substitution is

$$
g_p=\frac{0.37230\times4.4211^2}{0.37230^2+2.9197^2}
=\frac{0.37230\times19.546}{0.1386+8.5246}=0.8400.
$$

The silicon-side capacitance follows from the same denominator:

$$
C_p=\frac{4.4211\,(1.5014\times2.9197-0.1386)}{8.6632}=2.166,
$$

in agreement with $C_D+C_{it}/2=2.1663$. The ratio $g_p/g_m$ is 2.73, 2.26 and 1.80 at the three frequencies. No constant factor could replace the correction.

Equation (25) converts the peak into a density:

$$
N_t=\frac{2\times0.025}{0.30\times0.70}\times0.8400\times10^{-4}
=2.00\times10^{-5}\ \text{Å}^{-2}.
$$

The raw curve peaks at $\omega\tau=1.292$ with height 0.3846, which is 0.458 of the true height. The same conversion would give $9.16\times10^{-6}$ Å$^{-2}$. In laboratory units, the corrected peak is 0.135 µF/cm² at 24.2 kHz, and the density is $2.00\times10^{11}$ cm$^{-2}$.

### Effect of a wrong oxide capacitance

At $\omega\tau=1$ the sensitivity is $-2\times2.1663/4.4211=-0.980$. An oxide capacitance 2 % too low should therefore raise $g_p$ by about 1.96 %. Repeating the full correction with the wrong value gives 2.03 %; the difference is the part beyond first order. The trap density inherits the same relative error.

### Effect of series resistance

Let a resistance $R_s$, multiplied by area, remain in the data. Removing only the oxide leaves an apparent silicon-side admittance $Y_p'$ with $1/Y_p'=1/Y_p+R_s$, so

$$
Y_p'=\frac{Y_p}{1+R_sY_p}\simeq Y_p-R_sY_p^2 .
$$

The real part of $Y_p^2$ is $G_p^2-\omega^2C_p^2$. To first order in $R_s$,

$$
G_p'-G_p\simeq R_s(\omega^2C_p^2-G_p^2). \tag{29}
$$

To this order, the error is a false increase when $\omega C_p>G_p$; for larger $R_s$, the real part of the exact expression for $Y_p'$ shows that the error becomes a decrease once $R_sG_p|Y_p|^2>\omega^2C_p^2-G_p^2$. At high frequency the trap conductance in (24) levels off at $C_{it}/\tau$, while $\omega^2C_p^2$ keeps growing, so the relative error rises until the first-order formula itself fails.

For $R_s=5\times10^{11}\,\hbar\,\text{Å}^2/e^2$, the full calculation gives an excess of 2.3 % at $\omega\tau=1$ and 52 % at $\omega\tau=10$. A resistance that barely affects the peak can thus distort the high-frequency side severely and imitate additional fast traps.

The remedy is to subtract $R_s$ from the impedance. Since $R_s$ and the oxide are in series, either may be removed first; here $R_s$ is taken first, so that (12) can then be used unchanged. If the instrument reports $Y'=G'+i\omega C'$, form

$$
a=\frac{G'}{G'^2+\omega^2C'^2}-R_s,\qquad
b=\frac{\omega C'}{G'^2+\omega^2C'^2}.
$$

The corrected impedance is $a-ib$, and its inverse gives

$$
G_m=\frac a{a^2+b^2},\qquad \omega C_m=\frac b{a^2+b^2}. \tag{30}
$$

In a passive device, a negative $a$ points to an overestimated $R_s$ or to an offset or phase error in the data.

### Where the correction ceases to apply

If the oxide leaks, it is no longer described by $i\omega C_{ox}$. When the leakage responds only to the oxide voltage and the same current continues through the silicon-side element, $i\omega C_{ox}$ can be replaced by the full oxide admittance in the complex series formula. Equation (1) itself does not then hold. If the leakage instead bypasses the silicon-side element and shunts the whole structure, this replacement is wrong, and the leakage conductance must be subtracted from $Y_m$ before (1) is applied.

If the surface potential varies across the gate in patches large enough to act as independent capacitors in parallel, the measured admittance is an area average. The conversion from $Y_m$ to $Y_p$ is nonlinear, so converting the average does not in general give the average of the local $Y_p$. The result is an equivalent admittance, whose peak should not be read with (25). In the model of the example, a Gaussian spread of surface potential with standard deviation $kT$ or $2kT$ puts the converted peak only 3 % or 6 % below the peak of the averaged local $g_p$. Reading it with (25) underestimates $N_t$ by 18 % or 43 %, mainly because occupancy and response time differ from patch to patch.

The numerical output that follows lists the computed values on which this example rests.

## Calculated quantities

```
oxide: thickness 50 A, relative permittivity 4
depletion: width 500 A, relative permittivity 12
trap density Nt = 2.000e-05 1/A^2, occupancy f0 = 0.30
kT = 0.025 eV, hbar/tau = 1.00e-10 eV
Capacitances and G/w below in e^2/(eV A^2)
Cox = 4.4211e-04
CD  = 1.3263e-04
Cit = 1.6800e-04
w tau = 0.3, hbar w = 3.00e-11 eV:
  measured Cm = 1.7501e-04, Gm/w = 1.6944e-05
  recovered Gp/w = 4.6238e-05, Cp = 2.8676e-04
  trap-model Gp/w = 4.6239e-05, Cp = 2.8676e-04
w tau = 1.0, hbar w = 1.00e-10 eV:
  measured Cm = 1.5014e-04, Gm/w = 3.7230e-05
  recovered Gp/w = 8.3999e-05, Cp = 2.1663e-04
  trap-model Gp/w = 8.4000e-05, Cp = 2.1663e-04
w tau = 3.0, hbar w = 3.00e-10 eV:
  measured Cm = 1.1406e-04, Gm/w = 2.7950e-05
  recovered Gp/w = 5.0400e-05, Cp = 1.4943e-04
  trap-model Gp/w = 5.0400e-05, Cp = 1.4943e-04
Substitution at w tau = 1:
  Gm = 3.7230e-15 e^2/(hbar A^2)
  Cox - Cm = 2.9197e-04 e^2/(eV A^2)
raw Gm/w peak: w tau = 1.2923, height = 3.8462e-05
Gp/w peak: w tau = 1.0000, height = 8.4000e-05
raw height / Gp/w height = 0.4579
Nt from recovered Gp/w = 2.0000e-05 1/A^2
Nt wrongly read from raw peak = 9.1575e-06 1/A^2
d ln(Gp/w)/d ln Cox at w tau = 1: -0.9800
Cox 2% too low changes Gp/w by 2.03 %
ignored series resistance Rs = 5.0e+11 hbar A^2/e^2
  false increase of Gp at w tau = 1: 2.34 %
  false increase of Gp at w tau = 10: 51.82 %
recovered peak Gp/w = 0.1346 uF/cm^2
recovered Nt = 2.0000e+11 1/cm^2
Gp/w peak frequency w/(2 pi) = 24.18 kHz
```
